Nitrogen potential and the Mg limit set by Mg3N2 in GaN

**Problem**

A GaN crystal is doped with magnesium. If too much magnesium is offered, the excess forms a separate phase instead of entering the crystal. Take the formation energy of Mg3N2 as H = −4.8 eV per formula unit, and that of GaN as H_host = −1.2 eV per formula unit. The second value is round, of roughly the right size for GaN.

Measure the chemical potential μ_Mg from an atom in Mg metal, μ_Ga from an atom in Ga metal, and μ_N from half an N2 molecule.

(a) Find the largest μ_Mg compatible with equilibrium, as a function of μ_N.

(b) Evaluate it at μ_N = 0 and after μ_N has dropped by 1.2 eV. At what μ_N does another phase take over the limit?

(c) With Mg held at this limit, how do the formation energies of neutral Mg on a Ga site (Mg_Ga), the neutral nitrogen vacancy (V_N) and their neutral complex change during the drop? What happens to their concentrations at 1000 K?

(d) Which N2 pressures correspond to the two ends of the drop at 1000 K? Treat N2 as an ideal gas with bond length 1.1 Å and vibration quantum 0.29 eV, both rough values.

The algebra is in atomic units, so ħ = 1, and temperature enters as the energy kT.

**Hints**

1. A chemical potential is the energy that an atom brings with it from its reservoir, measured here from the reference phase. The lower it is, the more it costs to build a compound from such atoms. Write the energy cost of making one unit of Mg3N2 from reservoir atoms, and ask what its sign means.

2. The formula unit holds three Mg atoms and two N atoms. Both numbers matter. Mg metal is a competing phase too.

3. Putting Mg on a Ga site adds one Mg atom and removes one Ga atom. Equilibrium with GaN ties μ_Ga to μ_N.

4. For the gas, find the chemical potential of the molecule first; one N atom carries half of it.

**Solution**

**(a) The limit from phase equilibrium**

Let E(Mg) and E(N) be the energies per atom of the reference phases, so that E(N) is half the energy of an N2 molecule. The formation energy is defined by

H = E(Mg3N2) − 3E(Mg) − 2E(N).

A negative H means that the compound lies below its separated elements. The full energies at which the reservoirs supply atoms are E(Mg) + μ_Mg and E(N) + μ_N. Making one unit of nitride from them therefore costs

ΔG = E(Mg3N2) − 3[E(Mg) + μ_Mg] − 2[E(N) + μ_N].

Collecting the elemental energies gives

ΔG = [E(Mg3N2) − 3E(Mg) − 2E(N)] − 3μ_Mg − 2μ_N
ΔG = H − 3μ_Mg − 2μ_N.

If ΔG < 0, the nitride grows at the expense of the reservoirs, and the assumed potentials are not those of an equilibrium without precipitates. The condition for no precipitation is ΔG ≥ 0, that is,

3μ_Mg + 2μ_N ≤ H.

The same argument for Mg metal, whose formation energy is zero by the choice of reference, gives μ_Mg ≤ 0. Both conditions must hold, so the smaller bound decides:

μ_Mg,max = min[0, (H − 2μ_N)/3].

At the maximum itself the dopant reservoir coexists with the limiting phase. This is the thermodynamic solubility limit: as long as the reservoir keeps μ_N fixed, a further supply of Mg enlarges the precipitate and leaves μ_Mg unchanged.

The same result follows from the meaning of a chemical potential as a derivative. Distribute n Mg atoms between metal, which takes a atoms, and nitride, which takes b formula units, so that a + 3b = n. Nitrogen is exchanged with its reservoir. Measured from n atoms in Mg metal, the energy is

G = b(H − 2μ_N), with 0 ≤ b ≤ n/3.

If H − 2μ_N is negative, the minimum lies at the largest possible b, which is n/3. Then G = n(H − 2μ_N)/3, and dG/dn = (H − 2μ_N)/3. If H − 2μ_N is positive, the minimum lies at b = 0, and dG/dn = 0. These are the two branches of the formula. A numerical minimisation at 13 equally spaced values of μ_N from −3 to 0 eV, followed by a difference with respect to n, agreed with the formula to within 10⁻⁸ eV.

**(b) The two values and the crossover**

At μ_N = 0, the nitrogen-rich limit,

μ_Mg,max = −4.8/3 = −1.6 eV.

After the drop, μ_N = −1.2 eV and

μ_Mg,max = [−4.8 − 2(−1.2)]/3 = (−4.8 + 2.4)/3 = −0.8 eV.

The limit has risen by 0.8 eV. In hartree, the two values are −0.0588 and −0.0294.

The sign is easily read. When nitrogen is expensive to obtain, the nitride is harder to form, and magnesium can be offered at a higher potential before it precipitates. The size follows from the composition. On the nitride branch

dμ_Mg,max/dμ_N = −2/3,

because two N atoms share their change among three Mg atoms. A drop of 1.2 eV gives a rise of (2/3) × 1.2 = 0.8 eV. The value of H does not enter this difference: an error δ in H moves both limits by δ/3 and leaves the rise unchanged, as long as both ends stay on the nitride branch.

Mg metal takes over when (H − 2μ_N)/3 = 0, which gives

μ_N = H/2 = −2.4 eV.

Both ends of the drop lie above this value, so of these two phases the nitride sets the limit throughout.

The host brings a condition of its own. Equilibrium with GaN requires

μ_Ga + μ_N = H_host = −1.2 eV.

If neither Ga metal nor N2 in its reference state may separate out, μ_Ga ≤ 0 and μ_N ≤ 0. Hence μ_N lies between −1.2 eV and 0. The drop in the problem crosses this whole window, from the nitrogen-rich edge to the gallium-rich edge.

A compound of Mg and Ga could also compete. For MgGa with a rough formation energy of −0.2 eV per unit, the condition is μ_Mg + μ_Ga ≤ −0.2 eV. At the gallium-rich edge μ_Ga = 0, and the bound is μ_Mg ≤ −0.2 eV, which is weaker than −0.8 eV. Towards the nitrogen-rich edge μ_Ga falls, so this bound rises while the nitride bound falls. The compound therefore plays no part anywhere in the window. To matter at the gallium-rich edge, its formation energy would have to lie below −0.8 eV per MgGa unit, or −0.4 eV per atom. A compound richer in Ga needs less per atom: Mg2Ga5 would take over below −1.6 eV per unit, about −0.23 eV per atom.

A ternary nitride such as Mg3GaN3 is not included here. If one unit of it lies below Mg3N2 + GaN by an energy s, the Mg limit falls by s/3 everywhere in the window, and the rise of 0.8 eV stays the same.

**(c) What the drop does to the defects**

For a neutral defect D made by adding n_i atoms of each element i to the crystal, with n_i negative for removed atoms, the formation energy is

E_f(D) = E(D) − E(host) − Σ n_i [E(i) + μ_i].

Here E(D) and E(host) are energies of the same crystal cell with and without the defect. They do not depend on the reservoirs, so the change of the formation energy is

ΔE_f = −Σ n_i Δμ_i.

Let d = 1.2 eV be the size of the drop. Then Δμ_N = −d, host equilibrium gives Δμ_Ga = +d, and the solubility limit gives Δμ_Mg = +2d/3.

For Mg_Ga, n_Mg = 1 and n_Ga = −1:

ΔE_f = −2d/3 + d = d/3 = +0.4 eV.

For V_N, n_N = −1:

ΔE_f = +Δμ_N = −d = −1.2 eV.

For the complex, one Mg atom is added, and one Ga atom and one N atom are removed:

ΔE_f = −2d/3 + d − d = −2d/3 = −0.8 eV.

The first result shows why the Mg potential should not be read alone. Magnesium has become easier to supply by 0.8 eV, but the displaced Ga atom must now be returned to a reservoir whose potential is 1.2 eV higher. A high potential in the receiving reservoir makes the removal costly. The net effect is that substitutional Mg costs 0.4 eV more at the gallium-rich edge. Had μ_Mg been held fixed instead, the increase would have been the full 1.2 eV.

The binding energy of the complex, defined as

E_b = E_f(Mg_Ga) + E_f(V_N) − E_f(complex),

changes by d/3 − d + 2d/3 = 0. Binding compares the same atoms in the same crystal, arranged near or far from each other, so the reservoirs cancel.

In the dilute limit each concentration is proportional to exp(−E_f/kT). At equal temperature, and with the same numbers of sites and configurations before and after, the ratio is

c_after/c_before = exp(−ΔE_f/kT).

At 1000 K, kT = 0.0862 eV. For neutral Mg_Ga the ratio is exp(−0.4/0.0862) ≈ 0.01. For neutral V_N it is exp(1.2/0.0862) ≈ 1.1 × 10⁶, and for the neutral complex exp(0.8/0.0862) ≈ 1.1 × 10⁴. The product of the first two ratios equals the third, as the unchanged binding energy requires.

These are ratios, not concentrations. They do not say that the complex is common, since an increase by 10⁴ from a negligible density may still be negligible. Absolute densities need the energies E(D) and E(host), which cancelled here. If a density calculated from them came close to the density of lattice sites, the dilute limit would fail.

**(d) The gas behind the nitrogen potential**

For an ideal gas of N2, measured from the molecular ground state, the chemical potential per molecule is −kT ln(q/N), where q is the partition function of one molecule and N the number of molecules. The translational part of q is V/λ³, with

λ = √[2π/(M kT)]

and M the molecular mass. With V/N = kT/p and half the result assigned to each atom,

μ_N = −(kT/2) ln[kT q_rot q_vib/(p λ³)].

The classical rotor gives q_rot = I kT, where I is the moment of inertia. The usual result 2I kT has been halved because the nuclei are identical; nuclear-spin factors are left out. The vibration contributes q_vib = 1/[1 − exp(−ω/kT)], without its zero-point energy, since energies start at the ground state. For consistency, H and H_host are taken as zero-temperature values including zero-point motion.

At 1000 K, λ = 0.1043 Å, q_rot = 174.7 and q_vib = 1.036. At 760 Torr the volume per molecule, kT/p, is about 1.36 × 10⁵ Å³. Hence

kT q_rot q_vib/(p λ³) ≈ 1.36 × 10⁵ × 174.7 × 1.036/0.1043³ ≈ 2.17 × 10¹⁰,

whose logarithm is 23.8. The potential is

μ_N = −(0.0862/2) × 23.8 ≈ −1.03 eV.

At fixed temperature, the pressure follows from the difference of two such potentials:

p₂/p₁ = exp[2(μ_N,2 − μ_N,1)/kT].

The factor 2 appears because a molecule carries two atoms. For μ_N = −1.2 eV this gives about 13 Torr. In this model, GaN at 1000 K is unstable against Ga and N2 below that pressure. The pressure is only as good as the value of H_host, which is round and leaves out the thermal energy of the condensed phases: an error of 0.1 eV there changes it by a factor exp(0.2/0.0862) ≈ 10. For μ_N = 0 the formula gives about 2 × 10¹³ Torr, which cannot be taken as a real pressure. At μ_N = 0 the argument of the logarithm equals 1, so the volume per molecule would be λ³/(q_rot q_vib) ≈ 6 × 10⁻⁶ Å³, far smaller than a molecule. The ideal-gas law has failed long before. What the number does show is that N2 at ordinary pressures does not reach the nitrogen-rich limit at this temperature.

This restricts the use of part (b). In equilibrium with N2 at 760 Torr, the Mg limit is

[−4.8 + 2(1.026)]/3 ≈ −0.92 eV.

Lowering the pressure from there to the gallium-rich edge raises the limit to −0.8 eV, a gain of about 0.12 eV. The full 0.8 eV belongs to the full thermodynamic window of the host.

**How far the numbers can be trusted**

The condensed phases also have thermal energy. Treat each of their vibrational modes as an oscillator of energy ω, contributing kT ln[1 − exp(−ω/kT)]. Rough mean values are 0.040 eV for Mg3N2, 0.020 eV for Mg, 0.045 eV for GaN and 0.015 eV for Ga. Magnesium and gallium are molten at 1000 K, and the oscillators leave melting out. This matters little for magnesium, which melts less than 100 K below that temperature, but much for gallium, which melts near 303 K.

With 15 modes per Mg3N2 unit and 9 modes for three Mg atoms, H shifts by −0.06 eV. The two Mg limits become −1.62 and −0.82 eV, and their difference stays at 0.8 eV, because the shift is common to both. For GaN the oscillators alone give a shift of +0.01 eV, which would put the gallium-rich edge at μ_N = −1.19 eV and make the rise across the host window 0.79 eV.

The melting of gallium changes this more. With a heat of fusion L ≈ 0.058 eV per atom, a melting temperature T_m ≈ 303 K and equal heat capacities of solid and liquid, it lowers the free energy of gallium at 1000 K by L(T/T_m − 1) ≈ 0.13 eV per atom. The gallium-rich edge then moves to about −1.06 eV, and the rise across the host window falls to about 0.7 eV. With these inputs the N2 pressure at the edge grows from 13 Torr to a few hundred Torr, and the gain of 0.12 eV found in part (d) shrinks to about 0.02 eV. Neither number is firm. A 10 % change of the GaN mode energy moves the pressure between about 140 and 860 Torr and the gain between about 0.05 eV and zero. Published formation energies of GaN spread from about −1.1 to −1.6 eV. With H_host = −1.14 eV, GaN would be unstable under 760 Torr of N2. With −1.63 eV the edge pressure would be about 0.02 Torr, the gain about 0.3 eV and the rise across the host window about 1.0 eV. The model therefore does not predict the decomposition pressure of real GaN.

The oscillator shifts are small differences of large terms. One mode changes by [ω/(exp(ω/kT) − 1)] × (δω/ω) when ω changes by δω. For the 15 nitride modes, a 10 % change of ω amounts to about 0.1 eV in H, more than the shift itself. The sign of the shift is thus not established, but such an error moves each Mg limit by only about 0.03 eV and cancels in the rise at a fixed drop.

Real growth can differ from this equilibrium picture. A growing surface supplied with atomic nitrogen or ammonia need not be in equilibrium with N2 gas, so its effective μ_N can lie above the value found for the gas. Incorporation may also be governed by surface rates, in which case the solubility limit is a guide and not a prediction of the Mg content. Moreover, in p-type GaN the Mg acceptor can be negatively charged, and its formation energy then depends on the Fermi level. This changes the ratio of 0.01 considerably, as the second variation shows. That nitrogen-rich conditions favour substitutional Mg is shown here only for isolated Mg_Ga, either neutral or ionised and balanced by holes alone, with Mg at its solubility limit and in equilibrium with the host. Singly charged nitrogen vacancies can reverse the trend if they, and not holes, balance the acceptors, as the end of the second variation shows, and so can a large share of Mg bound in complexes.

**Variation 1: further drops of the same size**

Consider the Mg–N system without the GaN host. Starting from μ_N = −1.2 eV, let the nitrogen potential drop by another 1.2 eV, and then by 1.2 eV once more. How does the Mg limit respond?

The second drop ends at μ_N = −2.4 eV, where

μ_Mg,max = (−4.8 + 4.8)/3 = 0.

The limit again rises by 0.8 eV, from −0.8 eV to 0. This end point is the crossover, where the nitride and the metal coexist. During the third drop the expression (H − 2μ_N)/3 is positive, the metal bound is the smaller one, and the limit stays at 0. A drop that begins above −2.4 eV and ends below it gives a rise between these two cases: the part above the crossover counts with the factor 2/3, and the rest does not count.

The host had to be removed for this question. With H_host = −1.2 eV, values of μ_N below −1.2 eV would require μ_Ga > 0, and GaN would decompose into Ga metal and nitrogen.

**Variation 2: ionised acceptors balanced by holes**

Suppose that nearly all Mg_Ga acceptors carry charge −1 and that holes alone balance them. By what factor does their concentration change during the original drop at 1000 K?

Measure the Fermi level E_F from the top of the valence band. An acceptor that has taken an electron from the Fermi level has formation energy E_0 − E_F, where E_0 is its value at E_F = 0. With N_s the density of sites, including configuration factors, and N_v the effective density of valence states,

c = N_s exp[−(E_0 − E_F)/kT],
p_h = N_v exp(−E_F/kT).

The second relation assumes a non-degenerate hole gas of density p_h. Multiplying the two removes the Fermi level:

c p_h = N_s N_v exp(−E_0/kT).

Charge neutrality sets c = p_h, so

c = √(N_s N_v) exp[−E_0/(2kT)].

The reservoir terms in E_0 are those of the neutral defect, so E_0 rises by 0.4 eV. Because of the factor 2 in the exponent, the ratio is the square root of the neutral one:

c_after/c_before = √0.00964 ≈ 0.1.

The loss is a factor of 10 instead of 100. At high acceptor densities a sizeable part of the acceptors stays neutral, and the ratio for all isolated Mg_Ga then lies between these two cases. With the Mg level about 0.2 eV above the valence band, nearly full ionisation at 1000 K holds only up to roughly 10¹⁷ to 10¹⁸ cm⁻³, and near 10¹⁹ cm⁻³ about half of the acceptors are neutral. As the hole density falls, the Fermi level rises by 0.2 eV and returns half of the extra cost.

Positively charged nitrogen vacancies would alter this balance. If they contribute a positive charge density D, neutrality reads c = p_h + D, while the product c p_h keeps its value at given E_0. Then c must exceed the square root of that product and p_h must lie below it: there are more ionised acceptors but fewer holes. Since the drop lowers the vacancy energy by 1.2 eV at a fixed Fermi level, this compensation has to be examined before the hole density at the gallium-rich edge is estimated.

It can even reverse the trend for Mg. Suppose that vacancies of charge +1, and not holes, balance the acceptors at both ends of the drop. The product of the acceptor and vacancy densities does not depend on the Fermi level, and the sum of the two formation energies changes by 0.4 − 1.2 = −0.8 eV. With equal densities, each grows by exp[0.8/(2kT)] ≈ 100. The gallium-rich edge then holds more ionised Mg_Ga, but the acceptors are compensated by vacancies and supply few holes: the Fermi level rises by 0.8 eV. The factor depends on the vacancy charge. For charge +q, one vacancy balances q acceptors, the combination c^q c_V is free of the Fermi level, and each density changes by exp[−(0.4q − 1.2)/((q + 1)kT)]. For q = 3, the charge that calculations give when the Fermi level lies near the valence band, this factor is 1, so the loss of Mg is cancelled but not reversed. If holes still balance the acceptors at the nitrogen-rich end, the factor lies between 0.1 and these values.

Values computed for the example and the checks

```
Mg3N2 formation energy per unit: -4.800 eV
GaN formation energy per unit (rough): -1.200 eV
drop of nitrogen potential: 1.200 eV
max mu_Mg at mu_N = 0: -1.600 eV
max mu_Mg after the drop: -0.800 eV
max mu_Mg at mu_N = 0: -0.05880 hartree
max mu_Mg after the drop: -0.02940 hartree
rise of max mu_Mg: 0.800 eV
mu_N where Mg metal takes over: -2.400 eV
MgGa formation energy per unit (rough): -0.200 eV
MgGa bound on mu_Mg after the drop: -0.200 eV
neutral Mg_Ga energy change: 0.400 eV
neutral V_N energy change: -1.200 eV
neutral Mg_Ga-V_N energy change: -0.800 eV
temperature: 1000 K
kT: 0.08617 eV
neutral Mg_Ga concentration, after/before: 0.00964 (ratio)
neutral V_N concentration, after/before: 1.12e+06 (ratio)
neutral Mg_Ga-V_N concentration, after/before: 1.08e+04 (ratio)
N2 bond length (rough): 1.10 angstrom
N2 vibration quantum (rough): 0.29 eV
N2 thermal wavelength: 0.1043 angstrom
N2 q_rot with factor 1/2: 174.7 (number)
N2 q_vib: 1.0358 (number)
N2 reference pressure: 760 Torr
mu_N of N2 at this pressure: -1.026 eV
max mu_Mg at this gas potential: -0.916 eV
N2 pressure for mu_N = -1.2 eV: 13.3 Torr
ideal N2 pressure for mu_N = 0: 1.65e+13 Torr
pressure factor for the full drop: 8.03e-13 (ratio)
mean phonon energy of Mg3N2 (rough): 0.040 eV
mean phonon energy of Mg (rough): 0.020 eV
mean phonon energy of GaN (rough): 0.045 eV
mean phonon energy of Ga (rough): 0.015 eV
thermal shift of Mg3N2 formation energy: -0.059 eV
thermal shift of GaN formation energy: 0.009 eV
max mu_Mg at mu_N = 0, with vibrations: -1.620 eV
max mu_Mg after same drop, with vibrations: -0.820 eV
Ga-rich edge mu_N, with vibrations: -1.191 eV
max mu_Mg at that edge, with vibrations: -0.826 eV
rise over that host window: 0.794 eV
```
